\section*{Mean free path between hard recoils and the separation of subcascades}

\section{Result}

A particle of energy $E$ moves through a medium containing $N$ atoms per unit volume. A collision that gives an atom the energy $T$ is called a recoil of energy $T$. Fix an energy $T_0$. Recoils with $T>T_0$ are called hard, the others soft.

The assumptions are as follows.
\begin{itemize}
\item[(A1)] Collisions are binary and independent, and the atoms are placed at random.
\item[(A2)] The recoil cross-section is
\begin{equation}
d\sigma = C\,E^{-m}\,T^{-1-m}\,dT,\qquad 0<T\le\gamma E,
\label{eq:cs}
\end{equation}
with $C>0$, $0<m\le 1$, and $\gamma=4M_1M_2/(M_1+M_2)^2$, the largest fraction of its energy that a particle of mass $M_1$ can give to an atom of mass $M_2$ at rest.
\item[(A3)] $T_0$ does not depend on $E$, and $\gamma E>T_0$.
\end{itemize}

\begin{theorem}
Let $x=(\gamma E/T_0)^m$. The mean free path between hard recoils, evaluated at energy $E$, is
\begin{equation}
\lambda(E)=\frac{m\,T_0^m}{NC}\,\frac{E^m}{1-1/x}.
\label{eq:lambda}
\end{equation}
It falls with $E$ for $1<x<2$, has its minimum at $\gamma E=2^{1/m}T_0$, and rises beyond it. For $\gamma E\gg T_0$, in the sense $x\gg1$, it grows as $E^m$.
\end{theorem}

The law $\lambda\propto E^m$ is thus a high-energy limit. It favours the separation of subcascades, the damage regions started by hard recoils, in a sense made precise in Section~\ref{sec:sep}. It does not guarantee separation.

\section{Proof}

\begin{proof}
Under (A1) the probability of a hard recoil in a path element $dy$ is $N\sigma_h\,dy$, where $\sigma_h$ is the cross-section integrated over hard recoils. At constant $E$ the free path is exponentially distributed with mean $1/(N\sigma_h)$. From \eqref{eq:cs},
\begin{align}
\frac1\lambda &= NC\,E^{-m}\int_{T_0}^{\gamma E}T^{-1-m}\,dT
= \frac{NC}{m}E^{-m}\left[T_0^{-m}-(\gamma E)^{-m}\right]\nonumber\\
&=\frac{NC}{m}E^{-m}T_0^{-m}\left(1-\frac1x\right).
\end{align}
The inverse is \eqref{eq:lambda}.

For the slope, insert $E^m=xT_0^m/\gamma^m$:
\begin{equation}
\lambda=\frac{m\,T_0^{2m}}{NC\,\gamma^m}\,\frac{x^2}{x-1}.
\end{equation}
Since $d\ln x/d\ln E=m$,
\begin{equation}
p\equiv\frac{d\ln\lambda}{d\ln E}
=m\left(2-\frac{x}{x-1}\right)=m\,\frac{x-2}{x-1}.
\label{eq:p}
\end{equation}
This is negative for $1<x<2$, zero at $x=2$ and positive above, and it tends to $m$ as $x\to\infty$.
\end{proof}

Two factors compete. Raising $E$ lowers the cross-section at each fixed $T$ by $E^{-m}$, which lengthens the path. It also opens new recoil energies up to $\gamma E$, which shortens it. Near threshold the second effect wins.

\begin{remark}[Approach to the limit]
Equation \eqref{eq:lambda} exceeds its leading term $mT_0^mE^m/(NC)$ by the fraction $1/(x-1)$ of that term. An excess of 10\% requires $x=11$, or $\gamma E=11^{1/m}T_0$. This is $121\,T_0$ for $m=1/2$ and $1331\,T_0$ for $m=1/3$.
\end{remark}

\begin{remark}[Two ends of the range of $m$]
For $m=1$, the Rutherford form, $\lambda=(T_0E/NC)/(1-T_0/\gamma E)$, which becomes linear in $E$. For $m\to0$ at fixed $E$, the integral becomes $\int dT/T$ and $1/\lambda=NC\ln(\gamma E/T_0)$. The path then shortens with energy throughout, in keeping with a minimum at $2^{1/m}T_0\to\infty$.
\end{remark}

\section{Energy lost between hard recoils}

The theorem evaluates $\lambda$ at constant $E$, while soft recoils drain energy along the gap. From here on $m<1$, so that the energy-loss integrals converge at $T=0$.

\begin{lemma}
The soft loss per unit path and the soft loss over one mean free path are
\begin{equation}
s=\frac{NC}{1-m}E^{-m}T_0^{1-m},\qquad
s\lambda=\frac{m}{1-m}\,\frac{T_0}{1-1/x}.
\label{eq:soft}
\end{equation}
If $s\lambda\ll E$ and $\lambda$ varies little over this loss, the mean distance to the next hard recoil is, to first order,
\begin{equation}
L=\lambda\left(1-s\frac{d\lambda}{dE}\right)=\lambda\left(1-p\,\frac{s\lambda}{E}\right).
\label{eq:L}
\end{equation}
\end{lemma}

\begin{proof}
The loss per path is
\[
s=N\int_0^{T_0}T\,d\sigma=NC\,E^{-m}\int_0^{T_0}T^{-m}dT ,
\]
which gives the first formula. In the product with \eqref{eq:lambda}, the powers of $E$ and the factor $NC$ cancel, and $T_0^{1-m}T_0^m=T_0$.

Treat the soft loss as continuous. After a path $y$ the energy is about $E-sy$. With $\lambda'=d\lambda/dE$, the hard-recoil rate there is
\[
\frac1{\lambda(E-sy)}\simeq\frac1\lambda\left(1+\frac{\lambda's\,y}{\lambda}\right).
\]
The probability of no hard recoil up to $y$ is the exponential of minus the integrated rate:
\[
P(y)\simeq e^{-y/\lambda}\left(1-\frac{\lambda's\,y^2}{2\lambda^2}\right).
\]
The mean distance is $\int_0^\infty P\,dy$. Using $\int_0^\infty y^2e^{-y/\lambda}dy=2\lambda^3$ gives $L=\lambda-\lambda's\lambda$. Finally, $\lambda'=p\lambda/E$.
\end{proof}

The correction in \eqref{eq:L} is of relative order $T_0/E$ when $x\gg1$. The large energy transfers do not enter it, because each of them ends a gap.

\section{What the growth means for subcascades}
\label{sec:sep}

Equation \eqref{eq:soft} contains the physical argument. For $x\gg1$ the mean soft energy per gap is nearly constant, $mT_0/(1-m)$, while the mean gap grows as $E^m$. The average soft energy per unit path between neighbouring subcascades therefore falls as $E^{-m}$. This energy is not spread evenly: for $m=1/2$, half of it comes from recoils between $T_0/4$ and $T_0$, of which a gap contains about one on average.

To compare the gap with the size of a subcascade, take equal masses, $\gamma=1$, and nuclear stopping alone.

\begin{lemma}
In continuous slowing down, a recoil of energy $T$ has the path range
\begin{equation}
R(T)=\frac{1-m}{2m\,NC}\,T^{2m},
\label{eq:R}
\end{equation}
and therefore
\begin{equation}
\frac{\lambda(E)}{R(T_0)}=\frac{2m^2}{1-m}\,\frac{(E/T_0)^m}{1-1/x},
\qquad
\frac{s}{T_0/R(T_0)}=\frac{1}{2m}\left(\frac{T_0}{E}\right)^m .
\label{eq:ratios}
\end{equation}
\end{lemma}

\begin{proof}
At energy $E'$ the total nuclear loss per path is
\[
NC\,E'^{-m}\int_0^{E'}T^{-m}dT=\frac{NC\,E'^{1-2m}}{1-m}.
\]
Hence $R(T)=\frac{1-m}{NC}\int_0^TE'^{2m-1}dE'$, which is \eqref{eq:R}. The first ratio is
\[
\frac{mT_0^mE^m}{NC(1-1/x)}\cdot\frac{2m\,NC}{(1-m)T_0^{2m}} .
\]
The second is
\[
\frac{NC\,E^{-m}T_0^{1-m}}{1-m}\cdot\frac{(1-m)T_0^{2m-1}}{2m\,NC}
=\frac{T_0^mE^{-m}}{2m}.\qedhere
\]
\end{proof}

The constant $C$ has dropped out of both ratios. The first compares the gap with the track of a recoil at threshold; the second compares the energy density along the gap with the mean density along that track. With rising $E$ (and $x>2$) the first grows and the second falls, and both changes favour separation.

At $x=2$ the first ratio has its smallest value, $8m^2/(1-m)$. This is 4 for $m=1/2$ but $2/3$ for $m=1/4$ (about 0.8 if the energy losses of the recoil are treated as discrete), so for small $m$ a gap can be shorter than the path length of a threshold recoil. That path is bent, so the comparison does not by itself show that damage regions overlap.

Several gaps must also fit into the particle's own path. Dividing \eqref{eq:lambda} by $R(E)$ gives
\begin{equation}
\frac{\lambda(E)}{R(E)}=\frac{2m^2}{1-m}\,\frac{(T_0/E)^m}{1-1/x},
\label{eq:fit}
\end{equation}
which tends to zero at high energy. The gap grows, but more slowly than the range.

\begin{remark}[Hard recoils above threshold]
Half of the hard recoils lie above the median $T_{\rm med}$, so the integral of \eqref{eq:cs} from $T_{\rm med}$ to $E$ is half of that from $T_0$ to $E$:
\begin{equation}
T_{\rm med}^{-m}-E^{-m}=\tfrac12\left(T_0^{-m}-E^{-m}\right)
\;\Rightarrow\;
T_{\rm med}^{-m}=\tfrac12\left(T_0^{-m}+E^{-m}\right).
\end{equation}
Hence $T_{\rm med}<2^{1/m}T_0$, and by \eqref{eq:R} its range stays below $(2^{1/m})^{2m}R(T_0)=4R(T_0)$ while $\lambda$ grows without limit. The mean hard recoil behaves differently:
\begin{equation}
\langle T\rangle=\frac{\int_{T_0}^{E}T^{-m}dT}{\int_{T_0}^{E}T^{-1-m}dT}
=\frac{m}{1-m}\,\frac{E^{1-m}-T_0^{1-m}}{T_0^{-m}-E^{-m}} .
\end{equation}
It grows as $E^{1-m}$, carried by rare large recoils. For $m=1/2$ it equals $\sqrt{T_0E}$, because $E^{1/2}-T_0^{1/2}=\sqrt{T_0E}\,(T_0^{-1/2}-E^{-1/2})$. Its range is then $\sqrt{T_0E}/(2NC)$, and $\lambda/R(\langle T\rangle)=1/(1-1/x)$ falls towards 1. For general $m$ this ratio varies as $E^{m(2m-1)}$ at high energy, so it falls for $m<1/2$ and grows for $m>1/2$. For every $m<1$, however, the largest recoils, with $T$ comparable to $E$, have ranges comparable to $R(E)$, which by \eqref{eq:fit} far exceeds $\lambda$ at high energy. In the high-energy limit the growth of $\lambda$ thus separates the typical subcascades, but not the largest ones from their neighbours. Those large recoils produce hard recoils of their own and can split again.

The limit can be remote. For $m=1/4$ the gap exceeds the range of the median hard recoil only when $E$ is of order $10^5\,T_0$ or more, apart from a narrow region near threshold, below about $2.1\,T_0$, where hard recoils are rare. For $m=1/2$ it does so at every energy above threshold, but single gaps and recoils scatter widely: if gaps are drawn from an exponential distribution of mean $\lambda$ and recoils from \eqref{eq:cs}, the recoil's path range is longer than the gap in over 40\% of cases, both at $E=10\,T_0$ and at $E=40\,T_0$.
\end{remark}

\begin{remark}[Role of a fixed threshold]
If $T_0=\kappa E$ with constant $\kappa$, then $x$ is constant and \eqref{eq:lambda} gives $\lambda\propto E^{2m}$, the same power as $R(E)$. A cascade viewed at fixed energy ratio looks the same at every energy, apart from a common length scale. The power law contains no energy at which subcascades begin; $T_0$ must come from other physics, such as the energy below which a recoil leaves a single compact damage region.
\end{remark}

\section{Yttrium recoils in yttrium}

\subsection{Parameters}

For equal atoms of atomic number $Z$, write $e^2$ for the squared charge divided by $4\pi\varepsilon_0$, and $a_0$ for the Bohr radius. The Thomas--Fermi variables are
\[
a=\frac{0.8853\,a_0}{\sqrt2\,Z^{1/3}},\qquad E_L=\frac{2Z^2e^2}{a},\qquad t=\frac{ET}{E_L^2},
\]
and the cross-section is $d\sigma=\frac{\pi a^2}{2}f(t)\,t^{-3/2}dt$. The choice $f=\lambda_mt^{1/2-m}$, with $\lambda_m$ a number and not a path, gives a power law. At fixed $E$, $dt=E\,dT/E_L^2$, so
\[
t^{-1-m}dt=E_L^{2m}E^{-m}T^{-1-m}dT,\qquad C=\frac{\pi a^2}{2}\lambda_mE_L^{2m}.
\]
Take $m=1/2$ with the constant $\lambda_m=0.327$. With $a=0.00977$ nm and $E_L=448.4$ keV, $C=0.02198$ keV\,nm$^2$. Setting the density to 4.47 g/cm$^3$, as an input of the model, gives $N=30.28$ nm$^{-3}$, so $NC=0.6655$ keV/nm. The threshold $T_0=10$ keV is a round choice, not a computed property of yttrium.

\subsection{Gap lengths}

At 100 keV, $x=\sqrt{10}$ and
\[
\lambda=\frac{\tfrac12\sqrt{10\times100}}{0.6655\,(1-1/\sqrt{10})}\ \text{nm}
=\frac{23.76}{0.684}\ \text{nm}=34.7\ \text{nm}.
\]
By \eqref{eq:R}, $R(T_0)=10/(2\times0.6655)=7.5$ nm. The results for four energies are:

\begin{center}
\begin{tabular}{rrrrrr}
$E$ & $\lambda$ & $p$ & $\lambda/R(T_0)$ & $s$ & $R(T_{\rm med})$\\
keV & nm & & & keV/nm & nm\\
\hline
50 & 30.4 & 0.10 & 4.0 & 0.60 & 14.3\\
100 & 34.7 & 0.27 & 4.6 & 0.42 & 17.3\\
200 & 43.3 & 0.36 & 5.8 & 0.30 & 20.1\\
400 & 56.4 & 0.41 & 7.5 & 0.21 & 22.4
\end{tabular}
\end{center}

The minimum, 30.1 nm, lies at $4T_0=40$ keV, so the 50 keV entry is on the flat bottom of the curve. From 100 to 400 keV the path grows by a factor 1.62, where $E^m$ alone would give 2. The difference is the ratio of the threshold factors, $(1-1/\sqrt{10})/(1-1/\sqrt{40})=0.81$. Over the same interval $s$ halves, from 32\% to 16\% of the mean density $T_0/R(T_0)=1.33$ keV/nm.

At 100 keV the nuclear path range is $100/1.331=75$ nm, about two gaps, so few subcascades can form. At 400 keV it is about 300 nm, or five gaps of the initial length. Lindhard--Scharff electronic stopping, left out here, would shorten these ranges to about 65 and 230 nm. The mean hard recoil at 100 keV has 31.6 keV and a range of 24 nm, not far below the 35 nm gap.

\subsection{Soft loss and deflection}

At 100 keV the soft loss per gap is 14.6 keV, and \eqref{eq:L} gives $L=34.75\,(1-0.269\times0.146)=33.4$ nm. Integrating the continuous loss without the first-order expansion gives 33.2 nm.

A Monte Carlo calculation tests this treatment. It draws each recoil above 0.025 keV from \eqref{eq:cs}, subtracts its energy, and turns the particle by the equal-mass angle $\cos\theta=\sqrt{1-T/E}$. A flight ends at a hard recoil or when the energy has fallen to $T_0$, as in the integral. The mean gap is $33.14\pm0.07$ nm at 100 keV and $55.7\pm0.1$ nm at 400 keV, where the integral gives 55.8 nm. Lowering the recoil cutoff from 0.100 to 0.025 keV shifted the 100 keV value by $-0.20$ nm, about twice the combined statistical error.

Projected on the initial direction, the mean gaps are 30.7 and 54.9 nm. Deflection thus costs 7\% of the path at 100 keV and 1\% at 400 keV.

\subsection{The model beside the real metal}

The chosen threshold moves the gap strongly: by \eqref{eq:lambda}, $T_0=5$ or 20 keV gives a gap of 21.6 or 60.8 nm at 100 keV, in place of 34.7 nm for 10 keV. The cross-section matters as well. The other customary power law, $m=1/3$ with $\lambda_m=1.309$, gives 17.9 nm at 100 keV and 21.5 nm at 400 keV; it is the small-$t$ limit of the next formula and lies above it here, so it makes the gaps too short. The fit $f(t)=1.309\,t^{1/6}\left[1+(2.618\,t^{2/3})^{2/3}\right]^{-3/2}$ to the Thomas--Fermi function, itself a model, gives $\lambda=26.1$ nm at 100 keV and 45.2 nm at 400 keV, lower than the power-law values by 25\% and 20\%. Most of this shift comes from the constant, not from the exponent: with $m=1/2$ kept and $\lambda_m$ raised from 0.327 to 0.42, the power law gives 27 and 44 nm. Lindhard--Scharff electronic stopping, added to the soft loss in the power-law model, shortens the mean gap from 33.2 to 31.8 nm at 100 keV and from 55.8 to 53.8 nm at 400 keV. Hard recoils at 100 keV need impact parameters below about 0.02 nm, far less than the atomic spacing $N^{-1/3}=0.32$ nm, which supports the binary-collision picture. In a crystal, a channelled particle avoids such close encounters and its gaps lengthen; this effect is not sized here. Nor is the later thermal stage, in which nearby damage regions may merge or recover.

With the Thomas--Fermi function the local exponent at 400 keV is 0.51, above the 0.41 of the power law and even above $m=1/2$. To see how this can happen, let $t_0=ET_0/E_L^2$, $t_1=E^2/E_L^2$ and $I=\int_{t_0}^{t_1}f\,t^{-3/2}dt$, so that $\lambda\propto1/I$. Since $t_0\propto E$ and $t_1\propto E^2$,
\[
p=\frac{f(t_0)t_0^{-1/2}-2f(t_1)t_1^{-1/2}}{I}.
\]
Integration by parts gives
\[
I=2f(t_0)t_0^{-1/2}-2f(t_1)t_1^{-1/2}+2\int_{t_0}^{t_1}f'\,t^{-1/2}dt .
\]
Eliminating $f(t_0)$ yields
\begin{equation}
p=\frac12+\frac1I\left[-\int_{t_0}^{t_1}f'(t)\,t^{-1/2}dt-f(t_1)\,t_1^{-1/2}\right].
\end{equation}
For constant $f$, the case $m=1/2$, the last term alone remains and keeps $p$ below $1/2$. Where $f$ falls with $t$, as it does on the way to Rutherford scattering, the integral term is positive. At 400 keV it slightly outweighs the other. Between 100 and 400 keV the growth of the gap with energy therefore survives the change of cross-section in this example, while its exponent depends on the energy.

\section*{Table of computed values}
\begin{verbatim}
Y density (rough) 4.47 g/cm3, N = 30.28 nm^-3
screening length a = 0.00977 nm, E_L = 448.4 keV
m = 0.5, lambda_m = 0.327, T0 = 10 keV
C = 0.02198 keV nm2, N*C = 0.6655 keV/nm (m = 1/2)
energy of minimum lambda = 40.0 keV
minimum lambda = 30.05 nm
R(T0) = 7.51 nm, T0/R(T0) = 1.331 keV/nm
E = 50 keV: lambda = 30.39 nm, E^m term alone = 16.80 nm
  local exponent = 0.095, lambda/R(T0) = 4.05
  soft loss = 0.595 keV/nm, per gap = 18.09 keV
  soft loss/(T0/R(T0)) = 0.447
  median recoil = 19.1 keV, its range = 14.35 nm
  mean hard recoil = 22.4 keV
E = 100 keV: lambda = 34.75 nm, E^m term alone = 23.76 nm
  local exponent = 0.269, lambda/R(T0) = 4.62
  soft loss = 0.421 keV/nm, per gap = 14.62 keV
  soft loss/(T0/R(T0)) = 0.316
  median recoil = 23.1 keV, its range = 17.35 nm
  mean hard recoil = 31.6 keV
E = 200 keV: lambda = 43.28 nm, E^m term alone = 33.60 nm
  local exponent = 0.356, lambda/R(T0) = 5.76
  soft loss = 0.298 keV/nm, per gap = 12.88 keV
  soft loss/(T0/R(T0)) = 0.224
  median recoil = 26.7 keV, its range = 20.07 nm
  mean hard recoil = 44.7 keV
E = 400 keV: lambda = 56.44 nm, E^m term alone = 47.52 nm
  local exponent = 0.406, lambda/R(T0) = 7.51
  soft loss = 0.210 keV/nm, per gap = 11.88 keV
  soft loss/(T0/R(T0)) = 0.158
  median recoil = 29.8 keV, its range = 22.41 nm
  mean hard recoil = 63.2 keV
lambda(400 keV)/lambda(100 keV) = 1.624, 4^m = 2.000
Neglected effects at E = 100 keV:
  mean gap with soft loss = 33.17 nm
  Monte Carlo gap = 33.14 +- 0.07 nm
  Monte Carlo projected gap = 30.74 nm
  electronic stopping = 0.314 keV/nm, per lambda = 10.9 keV
  gap with soft + electronic = 31.77 nm
  Thomas-Fermi lambda = 26.08 nm, local exponent = 0.250
  Thomas-Fermi effective m at T0 = 0.435
Neglected effects at E = 400 keV:
  mean gap with soft loss = 55.75 nm
  Monte Carlo gap = 55.73 +- 0.12 nm
  Monte Carlo projected gap = 54.94 nm
  electronic stopping = 0.627 keV/nm, per lambda = 35.4 keV
  gap with soft + electronic = 53.79 nm
  Thomas-Fermi lambda = 45.15 nm, local exponent = 0.514
  Thomas-Fermi effective m at T0 = 0.500
Monte Carlo shift, cutoff 0.100 -> 0.025 keV: -0.20 nm (100 keV)
hard-recoil impact parameter at 100 keV = 0.0174 nm
atomic spacing N^(-1/3) = 0.321 nm
\end{verbatim}
